# Coincidence Cells of Two Surface Lattices Ranked by Area, Energy and Shear: verification in Python

```python
"""
Coincidence cells of two plane lattices: result under test.
Columns of A (substrate) and B (film) are primitive vectors.  A match is
F B N = A M with integer M, N of determinants m, n; Q = M N^-1 is rational.
Every Q within given strain bounds is found once by taking one reduced M per
substrate sublattice and all N in a length window having no common right
factor with M.  With F = R exp(E): e = trace(E)/2, g = half the difference of
the eigenvalues of E (shear), and w = film strain energy per unstrained area.
Candidates are ranked by the nondominated set in (area, w, g).
Lengths are in angstrom and energies in eV unless a label says otherwise.
"""
import itertools
import math
import numpy as np
from scipy import constants
from scipy.linalg import logm, polar
from scipy.optimize import minimize, minimize_scalar

GPA = 1e9 * 1e-30 / constants.e            # GPa in eV/angstrom^3
JM2 = constants.e / 1e-20                  # eV/angstrom^2 in J/m^2
rng = np.random.default_rng(7)


def hermite_forms(index):
    """One integer basis (columns) for each sublattice of the given index."""
    return [np.array([[index // q, 0], [k, q]])
            for q in range(1, index + 1) if index % q == 0 for k in range(q)]


def reduce_cell(basis, M):
    """Equivalent integer basis with short vectors and an acute angle."""
    M = M.copy()
    while True:
        r = basis @ M
        l0, l1, dot = r[:, 0] @ r[:, 0], r[:, 1] @ r[:, 1], r[:, 0] @ r[:, 1]
        if l1 < l0 - 1e-9:
            M = M[:, ::-1].copy()
            continue
        k = int(round(dot / l0 - 1e-10 * np.sign(dot)))
        if k == 0:
            break
        M[:, 1] -= k * M[:, 0]
    if dot < -1e-9:
        M[:, 1] *= -1
    return M


def strain(F):
    """Mean strain e, shear g and logarithmic strain E in film axes."""
    J = abs(F[0, 0] * F[1, 1] - F[0, 1] * F[1, 0])
    C = F.T @ F
    x, y = (C[0, 0] - C[1, 1]) / (2 * J), C[0, 1] / J
    s = math.hypot(x, y)                   # equals sinh(2g)
    g = 0.5 * math.asinh(s)
    scale = g / s if s > 1e-14 else 0.5
    e = 0.5 * math.log(J)
    return e, g, np.array([[e + scale * x, scale * y],
                           [scale * y, e - scale * x]])


def twist(F):
    """Rotation in degrees, folded by the fourfold axis and the mirrors."""
    angle = math.degrees(math.atan2(F[1, 0] - F[0, 1], F[0, 0] + F[1, 1])) % 90
    return min(angle, 90 - angle)


def common_index(M, N):
    rows = np.vstack([M, N]).tolist()
    return math.gcd(*[abs(a[0] * b[1] - a[1] * b[0])
                      for a, b in itertools.combinations(rows, 2)])


def find_matches(A, B, m_max, e_max, g_max):
    """List of (m, n, M, N, K) with K = n Q an integer matrix."""
    rho = np.linalg.det(A) / np.linalg.det(B)
    B_inv = np.linalg.inv(B)
    reach = int(m_max * np.linalg.norm(A, 2) * math.exp(e_max + g_max)
                * np.linalg.norm(B_inv, 2)) + 2
    axis = np.arange(-reach, reach + 1)
    points = np.array(np.meshgrid(axis, axis, indexing="ij")).reshape(2, -1)
    points = points[:, np.any(points != 0, axis=0)]
    log_len = np.log(np.linalg.norm(B @ points, axis=0))
    found = []
    for m in range(1, m_max + 1):
        cells = [reduce_cell(A, H) for H in hermite_forms(m)]
        top = int(m * rho * math.exp(2 * e_max)) + 2
        for n in range(1, top):
            e = 0.5 * math.log(m * rho / n)
            if abs(e) > e_max:
                continue
            for M in cells:
                sign = 1 if M[0, 0] * M[1, 1] > M[0, 1] * M[1, 0] else -1
                log_r = np.log(np.linalg.norm(A @ M, axis=0))
                p, q = [points[:, np.abs(log_len - lr + e) <= g_max + 1e-10]
                        for lr in log_r]
                dets = np.outer(p[0], q[1]) - np.outer(p[1], q[0])
                for i, j in np.argwhere(dets == sign * n):
                    N = np.column_stack([p[:, i], q[:, j]])
                    adj = np.array([[N[1, 1], -N[0, 1]], [-N[1, 0], N[0, 0]]])
                    K = sign * (M @ adj)
                    if strain(A @ K @ B_inv / n)[1] > g_max:
                        continue
                    if common_index(M, N) != 1:
                        continue
                    if sign > 0:
                        found.append((m, n, M, N, K))
                    else:
                        found.append((m, n, M[:, ::-1], N[:, ::-1], K))
    return found


def brute_matches(A, B, m_max, e_max, g_max):
    """All rational Q by direct search; coincidence index by counting points."""
    rho = np.linalg.det(A) / np.linalg.det(B)
    size = np.linalg.norm(np.linalg.inv(A), 2) * np.linalg.norm(B, 2)
    result = set()
    for m in range(1, m_max + 1):
        for n in range(1, int(m * rho * math.exp(2 * e_max)) + 2):
            if abs(0.5 * math.log(m * rho / n)) > e_max:
                continue
            c = int(n * size * math.exp(e_max + g_max)) + 1
            ax = np.arange(-c, c + 1)
            K = np.array(np.meshgrid(ax, ax, ax, ax)).reshape(4, -1).T
            K = K[K[:, 0] * K[:, 3] - K[:, 1] * K[:, 2] == m * n]
            F = A @ (K.reshape(-1, 2, 2) / n) @ np.linalg.inv(B)
            sv = np.linalg.svd(F, compute_uv=False)
            K = K[0.5 * np.log(sv[:, 0] / sv[:, 1]) <= g_max]
            v = np.array(np.meshgrid(np.arange(m), np.arange(m))).reshape(2, -1)
            for k in K:
                adj = np.array([[k[3], -k[1]], [-k[2], k[0]]])
                inside = np.all((adj @ v) % m == 0, axis=0).sum()
                if m * m == m * inside:
                    result.add((m, n) + tuple(k.tolist()))
    return result


# ---- tests of the integer part ----
def subgroup(u, v, m):
    return frozenset(((i * u[0] + j * v[0]) % m, (i * u[1] + j * v[1]) % m)
                     for i in range(m) for j in range(m))


for m in range(1, 6):
    cell = list(itertools.product(range(m), repeat=2))
    groups = {subgroup(u, v, m) for u in cell for v in cell}
    groups = {s for s in groups if len(s) == m}
    forms = [subgroup(H[:, 0], H[:, 1], m) for H in hermite_forms(m)]
    assert len(forms) == len(set(forms)) and set(forms) == groups
    assert len(forms) == sum(d for d in range(1, m + 1) if m % d == 0)

# ---- example: TiN(001) film on Si(001), rough typical values ----
a_si, a_tin = 5.43, 4.24
C11, C12, C44 = 600.0, 130.0, 165.0        # TiN, GPa
S11, S12 = 166.0, 64.0                     # Si, GPa
thick_nm, w_cap, m_max = 2.0, 0.15, 16
alpha_tin, alpha_si, heating = 9e-6, 4e-6, 600.0
t = 10 * thick_nm
square = np.array([[0.5, -0.5], [0.5, 0.5]])
A, B = a_si * square, a_tin * square       # cubic axes along x and y
c11p, c12p = C11 - C12**2 / C11, C12 - C12**2 / C11
k_mean, k_d1, k_d2 = [x * GPA for x in (c11p + c12p, c11p - c12p, 2 * C44)]
k_shear = min(k_d1, k_d2)
e_max = math.sqrt(w_cap / (t * k_mean))
g_max = math.sqrt(w_cap / (t * k_shear))


def film_energy(E):
    e, d1, d2 = (E[0, 0] + E[1, 1]) / 2, (E[0, 0] - E[1, 1]) / 2, E[0, 1]
    return t * (k_mean * e**2 + k_d1 * d1**2 + k_d2 * d2**2)


# ---- tests of strain measures and film energy ----
for _ in range(30):
    R, f = np.eye(2) + 0.25 * rng.uniform(-1, 1, (2, 2, 2))
    F = R @ np.linalg.inv(f)
    e, g, E = strain(F)
    sv = np.linalg.svd(F, compute_uv=False)
    assert abs(g - 0.5 * math.log(sv[0] / sv[1])) < 1e-10
    assert np.allclose(E, 0.5 * logm(F.T @ F).real, atol=1e-9)
    rot = polar(F)[0]
    ang = math.degrees(math.atan2(rot[1, 0], rot[0, 0])) % 90
    assert abs(min(ang, 90 - ang) - twist(F)) < 1e-8
    tau = [complex(*c[:, 1]) / complex(*c[:, 0]) for c in (R, f)]
    dist = math.acosh(1 + abs(tau[0] - tau[1])**2
                      / (2 * tau[0].imag * tau[1].imag))
    assert abs(dist - 2 * g) < 1e-7
    th = rng.uniform(0.6, 2.4, 2)
    R, f = [np.array([[1, 1.3 * math.cos(x)], [0, 1.3 * math.sin(x)]])
            for x in th]
    # equal first sides 1 and equal second sides 1.3
    formula = ((1 - math.cos(th[0]) * math.cos(th[1]))
               / (math.sin(th[0]) * math.sin(th[1])))
    assert abs(math.cosh(2 * strain(R @ np.linalg.inv(f))[1]) - formula) < 1e-9

delta = np.eye(3)
stiff = (C12 * np.einsum("ij,kl->ijkl", delta, delta)
         + C44 * (np.einsum("ik,jl->ijkl", delta, delta)
                  + np.einsum("il,jk->ijkl", delta, delta)))
for i in range(3):
    stiff[i, i, i, i] += C11 - C12 - 2 * C44
for _ in range(4):
    x, y, z = rng.uniform(-1, 1, 3)

    def bulk_energy(free):
        S = np.array([[x, z, free[0]], [z, y, free[1]],
                      [free[0], free[1], free[2]]])
        return 0.5 * np.einsum("ij,ijkl,kl->", S, stiff, S) / 100

    low = minimize(bulk_energy, [0.3, -0.2, 0.1]).fun * 100 * GPA * t
    assert abs(low / film_energy(np.array([[x, z], [z, y]])) - 1) < 1e-6

# ---- acute reduced cells give the least shear, mirrored pairings allowed ----
changes = [np.array(u).reshape(2, 2)
           for u in itertools.product(range(-3, 4), repeat=4)
           if abs(u[0] * u[3] - u[1] * u[2]) == 1]
for _ in range(12):
    raw = np.eye(2) + 0.45 * rng.uniform(-1, 1, (2, 2, 2))
    R, f = [c @ reduce_cell(c, np.eye(2, dtype=int)) for c in raw]
    least = min(strain(R @ np.linalg.inv(f @ U))[1] for U in changes)
    assert abs(least - strain(R @ np.linalg.inv(f))[1]) < 1e-9

# ---- completeness and uniqueness of the search ----
oblique = (np.array([[3.1, 0.7], [0.0, 3.6]]),
           np.array([[2.7, -0.4], [0.0, 2.9]]))
checked = []
for sub, film, top, e_lim, g_lim in ((A, B, 5, 0.06, 0.15),
                                     (*oblique, 4, 0.08, 0.15)):
    fast = [(r[0], r[1]) + tuple(r[4].ravel().tolist())
            for r in find_matches(sub, film, top, e_lim, g_lim)]
    slow = brute_matches(sub, film, top, e_lim, g_lim)
    assert len(fast) == len(set(fast)) and set(fast) == slow and slow
    checked.append(len(slow))

# ---- merging of symmetry copies and ranking ----
signed = [np.array([[s, 0], [0, r]])[:, order]
          for s in (1, -1) for r in (1, -1) for order in ([0, 1], [1, 0])]
pairs = [(S, T) for S in signed for T in signed
         if round(np.linalg.det(S) * np.linalg.det(T)) == 1]
LEFT = np.array([p[0] for p in pairs])
RIGHT = np.array([p[1] for p in pairs])


def classes_of(matches, A, B):
    """Inequivalent matches under the energy cap, and their raw number."""
    table, raw = {}, 0
    for m, n, M, N, K in matches:
        F = A @ K @ np.linalg.inv(B) / n
        e, g, E = strain(F)
        w = film_energy(E)
        assert w >= t * (k_mean * e**2 + k_shear * g**2) - 1e-12
        if w > w_cap:
            continue
        raw += 1
        key = (m, n) + min(map(tuple, (LEFT @ K @ RIGHT).reshape(-1, 4).tolist()))
        if key in table:
            assert abs(table[key]["w"] - w) < 1e-10
            assert abs(table[key]["g"] - g) < 1e-10
        else:
            table[key] = dict(m=m, n=n, M=M, N=N, K=K, e=e, g=g, w=w,
                              area=m * np.linalg.det(A), twist=twist(F))
    return table, raw


def nondominated(rows):
    val = np.round([[r["area"], r["w"], r["g"]] for r in rows], 9)
    keep = [r for r, v in zip(rows, val)
            if not np.any(np.all(val <= v, axis=1) & np.any(val < v, axis=1))]
    return sorted(keep, key=lambda r: (r["m"], r["w"]))


table, raw_count = classes_of(find_matches(A, B, m_max, e_max, g_max), A, B)
wide, wide_count = classes_of(
    find_matches(A, B, m_max, 1.3 * e_max, 1.3 * g_max), A, B)
assert set(wide) == set(table) and wide_count == raw_count
rows = list(table.values())
front = nondominated(rows)
for _ in range(200):
    weight = 10 ** rng.uniform(-3, 3, 3)
    best = min(rows, key=lambda r: weight @ [r["area"] / 100, r["w"], r["g"]])
    assert any(best is r for r in front)
cube = next(r for r in rows if (r["m"], r["n"]) == (9, 16)
            and r["g"] < 1e-9 and r["twist"] < 1e-6)

# ---- screen by side lengths of reduced cells alone ----
length_tol = 0.01
rho = np.linalg.det(A) / np.linalg.det(B)


def cell_data(basis, top):
    out = []
    for index in range(1, top + 1):
        for H in hermite_forms(index):
            r = basis @ reduce_cell(basis, H)
            l1, l2 = np.linalg.norm(r, axis=0)
            out.append((index, l1, l2, r[:, 0] @ r[:, 1],
                        index * np.linalg.det(basis)))
    return np.array(out).T


n_top = math.ceil(m_max * rho * (1 + length_tol)**2 * 2 / math.sqrt(3)) + 1
sub = cell_data(A, m_max)[:, :, None]
film = cell_data(B, n_top)[:, None, :]
misfit = np.maximum(abs(sub[1] / film[1] - 1), abs(sub[2] / film[2] - 1))
tau_s = (sub[3] + 1j * sub[4]) / sub[1]**2
tau_f = (film[3] + 1j * film[4]) / film[1]**2
g_pair = 0.5 * np.arccosh(1 + abs(tau_s - tau_f)**2
                          / (2 * tau_s.imag * tau_f.imag))
e_pair = 0.5 * np.log(sub[4] / film[4])
floor = t * (k_mean * e_pair**2 + k_shear * g_pair**2)
passed = misfit <= length_tol
false = passed & (floor > w_cap)
assert false.any()
i, j = min(np.argwhere(false).tolist(),
           key=lambda ij: (sub[0][ij[0], 0], round(misfit[tuple(ij)], 9),
                           film[0][0, ij[1]]))
s_ex, f_ex = sub[:, i, 0], film[:, 0, j]
angles = [math.degrees(math.acos(c[3] / (c[1] * c[2]))) for c in (s_ex, f_ex)]

# ---- sizes of neglected effects ----
A_hot, B_hot = A * (1 + alpha_si * heating), B * (1 + alpha_tin * heating)
hot_table, _ = classes_of(find_matches(A_hot, B_hot, m_max, e_max, g_max),
                          A_hot, B_hot)
hot_front = nondominated(list(hot_table.values()))


def energy_with(r, A, B, green=False):
    F = A @ r["K"] @ np.linalg.inv(B) / r["n"]
    return film_energy((F.T @ F - np.eye(2)) / 2 if green else strain(F)[2])


burgers, poisson = a_tin / math.sqrt(2), C12 / (C11 + C12)


def dislocation_energy(e):
    """Rough cost of two crossed arrays of edge lines that remove strain e.

    The Burgers vectors are full film lattice vectors.  Shorter shifts that
    preserve the coincidence pattern can remove the same strain at lower cost.
    """
    return (abs(e) * C44 * GPA * burgers * (math.log(t / burgers) + 1)
            / (2 * math.pi * (1 - poisson)))


k_si = (S11 + S12 - 2 * S12**2 / S11) * GPA
share = k_si / (k_si + k_mean)
split = minimize_scalar(lambda x: k_mean * x**2 + k_si * (1 - x)**2).fun
assert abs(split / k_mean - share) < 1e-7


def flat(M):
    return str(M.tolist()).replace(" ", "")


print(f"Si, TiN cubic lattice constants (rough): {a_si}, {a_tin} angstrom")
print(f"TiN C11, C12, C44 (rough): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"free-face constants c11', c12': {c11p:.1f}, {c12p:.1f} GPa")
print(f"film thickness: {thick_nm} nm; largest substrate index: {m_max}")
print(f"primitive areas Si, TiN: {np.linalg.det(A):.3f}, "
      f"{np.linalg.det(B):.3f} angstrom^2; ratio {rho:.4f}")
print(f"energy cap: {w_cap} eV/angstrom^2 = {w_cap * JM2:.2f} J/m^2")
print(f"resulting bounds: |e| <= {100*e_max:.2f} %, g <= {100*g_max:.2f} %")
print(f"substrate sublattices searched: {sub.shape[1]}")
print(f"matches under cap: {raw_count}; inequivalent: {len(rows)}")
print(f"brute-force check, square and oblique: {checked[0]}, {checked[1]} matches")
print("Lowest-energy class at each m (area angstrom^2, w eV/angstrom^2)")
print(" m  n    area  twist/deg    e/%    g/%       w")
for m in sorted({r["m"] for r in rows}):
    r = min((r for r in rows if r["m"] == m), key=lambda r: r["w"])
    print(f"{r['m']:2d} {r['n']:2d} {r['area']:7.2f} {r['twist']:9.2f} "
          f"{100*r['e']:7.3f} {100*r['g']:6.3f} {r['w']:8.5f}")
print(f"Nondominated classes: {len(front)} (first 7 shown; columns as above)")
for r in front[:7]:
    print(f"{r['m']:2d} {r['n']:2d} {r['area']:7.2f} {r['twist']:6.2f} "
          f"{100*r['e']:7.3f} {100*r['g']:6.3f} {r['w']:8.5f} "
          f"M={flat(r['M'])} N={flat(r['N'])}")
print(f"Cube-on-cube 3:4 cell: area {cube['area']:.2f} angstrom^2, "
      f"e {100*cube['e']:.3f} %, w {cube['w']:.5f} eV/angstrom^2")
print(f"Length-only screen at {100*length_tol:.0f} %: {passed.sum()} pairs pass, "
      f"{false.sum()} exceed the energy cap even with mirrored pairings allowed")
print(f"false match: m={int(s_ex[0])}, n={int(f_ex[0])}, "
      f"length misfit {100*misfit[i, j]:.3f} %")
print(f"  Si sides {s_ex[1]:.3f}, {s_ex[2]:.3f} angstrom, angle {angles[0]:.2f} deg")
print(f"  TiN sides {f_ex[1]:.3f}, {f_ex[2]:.3f} angstrom, angle {angles[1]:.2f} deg")
print(f"  e {100*e_pair[i, j]:.2f} %, least g {100*g_pair[i, j]:.2f} %, "
      f"quadratic energy floor {floor[i, j]:.3f} eV/angstrom^2")
print("Neglected effects, w in eV/angstrom^2 (last row: cube-on-cube)")
print(" m  n  model    hot      TiN+1%   Green    dislocations (full film lattice vector)")
for r in front[:5] + [cube]:
    print(f"{r['m']:2d} {r['n']:2d} {r['w']:8.5f} {energy_with(r, A_hot, B_hot):8.5f} "
          f"{energy_with(r, A, 1.01 * B):8.5f} {energy_with(r, A, B, True):8.5f} "
          f"{dislocation_energy(r['e']):8.5f}")
print(f"heating {heating:.0f} K, expansion TiN, Si (rough): "
      f"{alpha_tin:.0e}, {alpha_si:.0e} 1/K")
print("nondominated (m:n) when hot: "
      + ", ".join(f"{r['m']}:{r['n']}" for r in hot_front[:10]))
print(f"equal-thickness Si slab, bilayer kept flat: mean-strain energy falls to {share:.3f} of its value")
print(f"bonding scale 1 J/m^2 = {1 / JM2:.4f} eV/angstrom^2")
print("finished without a failed check")
```

Output:

```
Si, TiN cubic lattice constants (rough): 5.43, 4.24 angstrom
TiN C11, C12, C44 (rough): 600, 130, 165 GPa
free-face constants c11', c12': 571.8, 101.8 GPa
film thickness: 2.0 nm; largest substrate index: 16
primitive areas Si, TiN: 14.742, 8.989 angstrom^2; ratio 1.6401
energy cap: 0.15 eV/angstrom^2 = 2.40 J/m^2
resulting bounds: |e| <= 4.22 %, g <= 6.03 %
substrate sublattices searched: 220
matches under cap: 720; inequivalent: 51
brute-force check, square and oblique: 112, 88 matches
Lowest-energy class at each m (area angstrom^2, w eV/angstrom^2)
 m  n    area  twist/deg    e/%    g/%       w
 5  8   73.71     18.43   1.237  0.000  0.01288
 8 13  117.94     11.31   0.462  0.000  0.00180
 9 15  132.68     25.46  -0.804  4.302  0.08765
10 17  147.42     32.47  -1.794  0.000  0.02706
11 18  162.17     16.50   0.114  3.553  0.05388
12 20  176.91      0.00  -0.804  3.227  0.04833
13 21  191.65      3.47   0.759  3.026  0.04261
14 23  206.39     12.88  -0.084  2.786  0.03271
15 24  221.14      0.00   1.237  5.268  0.12720
16 26  235.88     17.10   0.462  2.451  0.02746
Nondominated classes: 2 (first 7 shown; columns as above)
 5  8   73.71  18.43   1.237  0.000  0.01288 M=[[1,-2],[2,1]] N=[[-2,2],[-2,-2]]
 8 13  117.94  11.31   0.462  0.000  0.00180 M=[[2,-2],[2,2]] N=[[-3,2],[-2,-3]]
Cube-on-cube 3:4 cell: area 132.68 angstrom^2, e -4.031 %, w 0.13662 eV/angstrom^2
Length-only screen at 1 %: 40 pairs pass, 12 exceed the energy cap even with mirrored pairings allowed
false match: m=8, n=12, length misfit 0.463 %
  Si sides 10.860, 10.860 angstrom, angle 90.00 deg
  TiN sides 10.810, 10.810 angstrom, angle 67.38 deg
  e 4.46 %, least g 20.27 %, quadratic energy floor 1.861 eV/angstrom^2
Neglected effects, w in eV/angstrom^2 (last row: cube-on-cube)
 m  n  model    hot      TiN+1%   Green    dislocations (full film lattice vector)
 5  8  0.01288  0.00741  0.00049  0.01320  0.02144
 8 13  0.00180  0.00022  0.00239  0.00181  0.00801
 9 16  0.13662  0.15763  0.21240  0.12611  0.06983
heating 600 K, expansion TiN, Si (rough): 9e-06, 4e-06 1/K
nondominated (m:n) when hot: 5:8, 8:13
equal-thickness Si slab, bilayer kept flat: mean-strain energy falls to 0.211 of its value
bonding scale 1 J/m^2 = 0.0624 eV/angstrom^2
finished without a failed check
```
